# Superfluid fraction is not condensate fraction: winding versus off-diagonal order: test program

```python
"""Superfluid fraction and condensate fraction are different observables.

Result under test: for two-dimensional lattice bosons in the classical-phase
regime, weight exp(K sum cos(theta_i - theta_j)) with K = J/T,
  superfluid fraction  f_s = <W^2>/K      (W = winding in one direction),
  condensate fraction  f_0 = mean over r of G(r), G = <cos(theta_0-theta_r)>.
Below the transition f_s settles with size L while f_0 decays as L^(-eta),
eta = 1/(2 pi <W^2>), and G(r) <= exp(-R(r)/(2 K c)) holds with
c = 2 K^2 (cosh(1/K)-1) and R the resistance of the unit-resistor lattice.
J = 2*filling*hopping; energies in the tests are in units of J.
"""
import numpy as np
from scipy.special import iv
from scipy.constants import physical_constants, k as k_boltz, e as e_charge

rng = np.random.default_rng(20417)


def trimer(filling, K, bond_sign):
    """Bose-Hubbard ring of 3 sites, J = 1, U = 0.8/filling, fixed N.

    bond_sign = -1 is a boundary twist of pi.
    Returns the partition function and <b1^dagger b0>/filling."""
    N = 3 * filling
    hop, U = 1 / (2 * filling), 0.8 / filling
    states = [(a, b, N - a - b) for a in range(N + 1)
              for b in range(N + 1 - a)]
    index = {s: i for i, s in enumerate(states)}
    diag = 0.5 * U * ((np.array(states) - filling) ** 2).sum(axis=1)
    H = np.diag(diag)
    for s, i in index.items():
        for src in range(3):
            dst = (src + 1) % 3
            if s[src] > 0:
                new = list(s)
                new[src] -= 1
                new[dst] += 1
                amp = -hop * np.sqrt(s[src] * (s[dst] + 1))
                if src == 2:
                    amp *= bond_sign
                f = index[tuple(new)]
                H[f, i] += amp
                H[i, f] += amp
    if bond_sign < 0:
        return np.exp(-K * np.linalg.eigvalsh(H)).sum(), None
    energy, vec = np.linalg.eigh(H)
    boltz = np.exp(-K * energy)
    Z = boltz.sum()
    hop_energy = (boltz * (energy - diag @ vec ** 2)).sum() / Z
    return Z, -hop_energy / (6 * hop * filling)


def exact_torus3(K, q, twist=0.0):
    """3x3 torus by direct summation over q angles per site.

    Returns ln Z, G(nearest neighbour), G(diagonal neighbour)."""
    th = 2 * np.pi * np.arange(q) / q
    diff = th[:, None] - th[None, :]
    v = np.exp(K * (np.cos(diff) - 1))
    h = np.exp(K * (np.cos(diff + twist / 3) - 1))
    row = np.einsum('ab,bc,ca->abc', h, h, h)
    # first angle of the first row is set to zero by global symmetry
    link = (v[0][None, None, :, None, None] * v[:, None, None, :, None]
            * v[None, :, None, None, :])
    second = link * row
    back = second
    for axis in (2, 3, 4):
        back = np.moveaxis(np.tensordot(back, v, axes=(axis, 0)), -1, axis)
    prob = np.einsum('xy,xyabc,xyabc->abc', row[0], second, back)
    Z = prob.sum()
    near = (prob.sum(axis=(1, 2)) * np.cos(th)).sum() / Z
    diagonal = (prob.sum(axis=(0, 2)) * np.cos(th)).sum() / Z
    return np.log(Z), near, diagonal


def exact_winding(K, q, dphi=0.05):
    """<W^2> from the curvature of ln Z in the twist (ln Z is even)."""
    return 2 * (exact_torus3(K, q)[0]
                - exact_torus3(K, q, dphi)[0]) / dphi ** 2


def worm(L, K, steps, copies=1000):
    """Worm sampling of integer bond currents, many independent copies.

    The tail stays at site 0.  Returns <W^2>, its error, f_0, its error."""
    n = L * L
    sites = np.arange(n)
    x, y = np.divmod(sites, L)
    right, up = ((x + 1) % L) * L + y, x * L + (y + 1) % L
    left, down = ((x - 1) % L) * L + y, x * L + (y - 1) % L
    target = np.stack([right, up, left, down], axis=1).ravel()
    bond = np.stack([sites, sites + n, left, down + n], axis=1).ravel()
    sign = np.array([1, 1, -1, -1])
    dx, dy = np.array([1, 0, -1, 0]), np.array([0, 1, 0, -1])
    off = 25
    js = np.arange(-off, off + 1)
    ratio = np.concatenate([iv(np.abs(js + s), K) / iv(np.abs(js), K)
                            for s in sign])
    width = 2 * off + 1
    current = np.zeros(copies * 2 * n, dtype=np.int64)
    base = np.arange(copies) * 2 * n
    head = np.zeros(copies, dtype=np.int64)
    tx, ty = np.zeros_like(head), np.zeros_like(head)
    visits, w2 = np.zeros(copies), np.zeros(copies)
    block = 500
    burn_blocks = int(0.3 * steps / block)
    measured = 0
    for b in range(steps // block):
        dirs = rng.integers(0, 4, (block, copies))
        rand = rng.random((block, copies))
        for d, u in zip(dirs, rand):
            key = 4 * head + d
            slot = base + bond[key]
            j = current[slot]
            ok = u < ratio[d * width + off + j]
            current[slot] = j + sign[d] * ok
            head = np.where(ok, target[key], head)
            tx += ok * dx[d]
            ty += ok * dy[d]
            if b >= burn_blocks:
                home = np.flatnonzero(head == 0)
                visits[home] += 1
                w2[home] += tx[home] ** 2 + ty[home] ** 2
        if b >= burn_blocks:
            measured += block
    w2 /= 2 * L * L
    closed = visits.sum()
    mean_w2 = w2.sum() / closed
    err_w2 = np.std(w2 - mean_w2 * visits) * np.sqrt(copies) / closed
    f0 = copies * measured / (n * closed)
    err_f0 = f0 * np.std(visits) * np.sqrt(copies) / closed
    return mean_w2, err_w2, f0, err_f0


def resistance(L):
    """Resistance between site 0 and every site of the L x L torus."""
    c = 2 * np.cos(2 * np.pi * np.arange(L) / L)
    lap = 4 - c[:, None] - c[None, :]
    lap[0, 0] = 1.0
    inv = 1 / lap
    inv[0, 0] = 0.0
    green = np.fft.ifft2(inv).real
    return 2 * (green[0, 0] - green)


# Model parameters of the worked example
J_eV, T_eV, spacing, sample = 1.0e-3, 6.0e-4, 5.0, 1.0e8
K = J_eV / T_eV
hartree_eV = physical_constants['Hartree energy in eV'][0]
print(f"coupling J = {J_eV:.4f} eV; temperature kT = {T_eV:.4f} eV")
print(f"temperature converted = {T_eV * e_charge / k_boltz:.3f} K")
print(f"K = J/kT = {K:.4f}; lattice spacing = {spacing:.1f} angstrom")

# Real bosons approach the phase model as the filling grows
raw = {}
for filling in (10, 20):
    Z0, g_near = trimer(filling, K, 1)
    Zpi, _ = trimer(filling, K, -1)
    raw[filling] = np.array([Zpi / Z0, g_near])
limit = 2 * raw[20] - raw[10]
m = np.arange(-25, 26)
bes = iv(np.abs(m), K)
phase = np.array([((-1.0) ** np.abs(m) * bes ** 3).sum(),
                  (bes ** 2 * iv(np.abs(m + 1), K)).sum()]) / (bes ** 3).sum()
print("Bose-Hubbard trimer: Z(pi)/Z(0), neighbour coherence (no unit)")
for filling in (10, 20):
    print(f"  filling {filling}: {raw[filling][0]:.4f}, {raw[filling][1]:.4f}")
print(f"  extrapolated in 1/filling: {limit[0]:.4f}, {limit[1]:.4f}")
print(f"  phase model: {phase[0]:.4f}, {phase[1]:.4f}")
# what remains after linear extrapolation is of second order in 1/filling
assert np.all(np.abs(limit - phase) < 0.015)

# Both worm estimators against exact summation on 3x3
w2_exact = exact_winding(K, 12)
_, g1, g2 = exact_torus3(K, 12)
f0_exact = (1 + 4 * g1 + 4 * g2) / 9
w2_3, ew_3, f0_3, ef_3 = worm(3, K, 6000)
print(f"3x3 <W^2>: exact {w2_exact:.4f}, worm {w2_3:.4f} +- {ew_3:.4f}")
print(f"3x3 f_0: exact {f0_exact:.4f}, worm {f0_3:.4f} +- {ef_3:.4f}")
assert abs(w2_3 - w2_exact) < 4.5 * ew_3 and ew_3 < 0.03 * w2_exact
assert abs(f0_3 - f0_exact) < 4.5 * ef_3 and ef_3 < 0.03 * f0_exact

# Low-temperature law for f_s: the remainder must be of second order in 1/K
rest = {}
for K_cold in (3.0, 6.0):
    fs_cold = exact_winding(K_cold, 20) / K_cold
    law = 1 - (1 - 1 / 9) / (4 * K_cold)
    rest[K_cold] = fs_cold - law
    print(f"3x3 f_s at K={K_cold:.0f}: exact {fs_cold:.5f}, "
          f"first-order law {law:.5f}")
assert abs(rest[6.0]) < 0.01 and 3 < rest[3.0] / rest[6.0] < 8

# Upper bound on coherence
c = 2 * K ** 2 * (np.cosh(1 / K) - 1)
R3 = resistance(3)
b1, b2 = np.exp(-R3[0, 1] / (2 * K * c)), np.exp(-R3[1, 1] / (2 * K * c))
print(f"bound constant c = {c:.4f}")
print(f"3x3 G(neighbour) = {g1:.4f}, bound {b1:.4f}")
print(f"3x3 G(diagonal) = {g2:.4f}, bound {b2:.4f}")
assert g1 <= b1 and g2 <= b2
bound = {L: np.exp(-resistance(L) / (2 * K * c)).mean()
         for L in (4, 8, 16, 64, 512, 1024)}
bound_slope = np.log2(bound[512] / bound[1024])
bound_exp = 1 / (2 * np.pi * K * c)
print(f"bound exponent: lattice {bound_slope:.5f}, formula {bound_exp:.5f}")
assert abs(bound_slope / bound_exp - 1) < 0.01

# Size dependence of the two fractions
data = {}
print("L, f_s +- error, f_0 +- error, upper bound on f_0 (no unit)")
for L, steps in ((4, 6000), (8, 12000), (16, 32000)):
    data[L] = worm(L, K, steps)
    w2, ew, f0, ef = data[L]
    print(f"  {L:2d}: {w2 / K:.4f} +- {ew / K:.4f}, {f0:.4f} +- {ef:.4f}, "
          f"{bound[L]:.4f}")
    assert f0 - 4.5 * ef <= bound[L]
print(f"upper bound on f_0 at L=64: {bound[64]:.4f}; "
      f"L=1024: {bound[1024]:.4f}")
w2, ew, f0, ef = data[16]
fs = w2 / K
assert fs > 0.7 and abs(fs - data[8][0] / K) < 0.06
assert data[4][2] - f0 > 5 * np.hypot(ef, data[4][3])

# Winding predicts the decay rate of the condensate fraction
eta = 1 / (2 * np.pi * w2)
ratio_mc = f0 / data[4][2]
ratio_wave = (np.exp(-resistance(16) / (2 * w2)).mean()
              / np.exp(-resistance(4) / (2 * w2)).mean())
print(f"eta from winding = {eta:.4f} +- {eta * ew / w2:.4f}")
print(f"f_0(16)/f_0(4): worm {ratio_mc:.4f}, from winding {ratio_wave:.4f}")
# allowance: statistical error near 0.01 and short-distance corrections
assert abs(ratio_mc - ratio_wave) < 0.03

# Normal state: the winding estimator vanishes
K_hot = 0.5
w2_hot, ew_hot, f0_hot, ef_hot = worm(8, K_hot, 6000)
print(f"hot case K={K_hot}, L=8: f_s = {w2_hot / K_hot:.4f} +- "
      f"{ew_hot / K_hot:.4f}, f_0 = {f0_hot:.4f} +- {ef_hot:.4f}")
assert w2_hot / K_hot < 0.05

# Macroscopic sample
cells = sample / spacing
f0_sample = f0 * (cells / 16) ** (-eta)
bound_sample = bound[1024] * (cells / 1024) ** (-bound_exp)
length_log = np.log10(16 * spacing) + np.log10(f0 / 0.01) / eta
print(f"stiffness = {fs * J_eV:.3e} eV = {fs * J_eV / hartree_eV:.3e} hartree")
print(f"sample width = {sample:.1e} angstrom = {sample * 1e-8:.1f} cm")
print(f"sample width in lattice spacings = {cells:.1e}")
print(f"f_s from L=16 = {fs:.3f}; extrapolated f_0 = {f0_sample:.3f}")
print(f"upper bound on f_0 continued to the sample = {bound_sample:.3f}")
print(f"log10(width in angstrom) where f_0 = 0.01: {length_log:.1f}")
assert f0_sample < bound_sample < fs
print("all good")
```

Running it gives:

```
coupling J = 0.0010 eV; temperature kT = 0.0006 eV
temperature converted = 6.963 K
K = J/kT = 1.6667; lattice spacing = 5.0 angstrom
Bose-Hubbard trimer: Z(pi)/Z(0), neighbour coherence (no unit)
  filling 10: 0.3286, 0.7838
  filling 20: 0.3318, 0.7735
  extrapolated in 1/filling: 0.3350, 0.7632
  phase model: 0.3348, 0.7630
3x3 <W^2>: exact 1.4143, worm 1.4071 +- 0.0069
3x3 f_0: exact 0.8560, worm 0.8535 +- 0.0015
3x3 f_s at K=3: exact 0.92123, first-order law 0.92593
3x3 f_s at K=6: exact 0.96187, first-order law 0.96296
bound constant c = 1.0304
3x3 G(neighbour) = 0.8546, bound 0.8786
3x3 G(diagonal) = 0.8214, bound 0.8506
bound exponent: lattice 0.09268, formula 0.09268
L, f_s +- error, f_0 +- error, upper bound on f_0 (no unit)
   4: 0.8375 +- 0.0052, 0.8319 +- 0.0023, 0.8563
   8: 0.8160 +- 0.0076, 0.7546 +- 0.0038, 0.8025
  16: 0.8255 +- 0.0101, 0.6915 +- 0.0050, 0.7523
upper bound on f_0 at L=64: 0.6616; L=1024: 0.5116
eta from winding = 0.1157 +- 0.0014
f_0(16)/f_0(4): worm 0.8312, from winding 0.8508
hot case K=0.5, L=8: f_s = 0.0047 +- 0.0013, f_0 = 0.0646 +- 0.0002
stiffness = 8.255e-04 eV = 3.033e-05 hartree
sample width = 1.0e+08 angstrom = 1.0 cm
sample width in lattice spacings = 2.0e+07
f_s from L=16 = 0.825; extrapolated f_0 = 0.136
upper bound on f_0 continued to the sample = 0.205
log10(width in angstrom) where f_0 = 0.01: 17.8
all good
```
